\section*{Spurious Band-Edge Shifts from a Two Percent Biaxial Mismatch in Supercells}

\section{Symmetry and a first estimate}

A band edge is a scalar, while strain is a tensor $\varepsilon_{ij}$. To first order the shift of a non-degenerate edge must be linear in $\varepsilon_{ij}$. At a point of the Brillouin zone with threefold symmetry, the one linear combination of the in-plane components that survives rotation is the trace, so
\begin{equation}
\delta E = D\,(\varepsilon_{xx}+\varepsilon_{yy}) = 2De .
\label{shift}
\end{equation}
The last form holds for equal biaxial strain, $\varepsilon_{xx}=\varepsilon_{yy}=e$ and $\varepsilon_{xy}=0$. The trace is the relative change of area, $(1+e)^2-1=2e+e^2\approx 2e$. Strain has no dimension, so the deformation potential $D$ is an energy. It is set by the electronic energies of the crystal, which are several eV.

A mismatch of 2 percent changes the area by about 4 percent. With $|D|=6$ eV the shift is $0.04\times 6=0.24$ eV, which is 1.2 times a band offset of 0.2 eV. With $|D|=2$ eV it is 0.08 eV, or 0.4 times the offset. A forced supercell can therefore misplace an edge by as much as the quantity it was built to find.

\section{The offset in a common cell}

Let layers S and L have free lattice constants $a_S$ and $a_L=(1+\delta)a_S$, with $\delta=0.02$. All edges are measured from the vacuum level. This reference is needed because an offset compares two materials; the strain dependence of each gap does not say how the change is divided between its two edges. The offset of either band is
\begin{equation}
\Delta=E(L)-E(S).
\end{equation}

In a common $1\times1$ cell both layers have the same lattice constant:
\begin{equation}
(1+e_S)a_S=(1+e_L)a_L=(1+e_L)(1+\delta)a_S .
\end{equation}
Dividing by $a_S$ and subtracting 1 gives
\begin{equation}
e_S=\delta+(1+\delta)e_L .
\label{geometry}
\end{equation}
If L is left free, $e_S=\delta=2.000$ percent. If S is left free, $e_L=-\delta/(1+\delta)=-1.961$ percent. Applying Eq.~(\ref{shift}) to each layer, the error of the offset is
\begin{equation}
\Delta_{\rm forced}-\Delta=2D_Le_L-2D_Se_S .
\label{error}
\end{equation}

Suppose first that $D_L=D_S=D$. Equation~(\ref{geometry}) gives $e_L-e_S=-\delta(1+e_L)$, hence
\begin{equation}
\Delta_{\rm forced}-\Delta=-2D\delta(1+e_L)\approx-2D\delta .
\label{equal}
\end{equation}
To first order the error does not depend on which layer carries the strain. Dividing the mismatch between the layers halves each individual shift, but the two shifts have opposite signs and their difference remains.

For unequal deformation potentials, let S carry a fraction $x$ of the mismatch, so that to first order $e_S=x\delta$ and $e_L=-(1-x)\delta$. Then
\begin{equation}
\Delta_{\rm forced}-\Delta=-2\delta\,[xD_S+(1-x)D_L].
\end{equation}
Sharing interpolates between the two one-layer results. The bracket vanishes at $x=D_L/(D_L-D_S)$, which lies between 0 and 1 when $D_S$ and $D_L$ have opposite signs. For potentials of one sign, no sharing removes the error.

\section{Numbers for two staggered alignments}

Take $a_S=0.3200$ nm, $a_L=0.3264$ nm, and the same deformation potentials in both layers: $D_c=-6$ eV for the conduction edge and $D_v=-2$ eV for the valence edge. Stretching S by 2 percent moves its edges by
\begin{align}
\delta E_c&=2(-6)(0.02)=-0.24\ {\rm eV},\\
\delta E_v&=2(-2)(0.02)=-0.08\ {\rm eV}.
\end{align}
Its gap falls by 0.16 eV. Compressing L instead raises its edges by 0.235 and 0.078 eV. A conduction shift of 0.2 eV needs a strain of $0.2/(2\times6)=1.67$ percent.

If $\Delta=+0.2$ eV for both bands, the free bilayer has its electron in S and its hole in L (type II). Stretching S gives offsets of $0.2+0.24=0.44$ eV and $0.2+0.08=0.28$ eV. The type survives, but the conduction offset is more than doubled.

If $\Delta=-0.2$ eV for both bands, the electron belongs in L and the hole in S. The same strain gives $-0.2+0.24=+0.04$ eV and $-0.2+0.08=-0.12$ eV. Both carriers now sit in S, and the alignment has become type I.

The interlayer gap, unlike the offset, does depend on the sharing. Let the free edges of S be at $-4.2$ and $-6.0$ eV, and take $\Delta=+0.2$ eV. The free interlayer gap is $-4.2-(-5.8)=1.6$ eV. Stretching S lowers it by 0.24 eV, because the electron edge moves. Compressing L lowers it by 0.08 eV, because the hole edge moves.

\section{Comparison with a diagonalized bilayer}

The offset law was tested on a tight-binding bilayer of two triangular lattices, with conduction and valence bands treated separately. Each site has one orbital per band and six in-plane neighbours. Hopping and the neighbours' contribution to the site energy both vary as (distance)$^{-5}$. The edge lies at zero wavevector, where all six neighbours add in phase, so an isolated layer has
\begin{equation}
E(e)-E(0)=-\frac{2D}{5}\left[(1+e)^{-5}-1\right]
=2De-6De^2+\dots
\label{model}
\end{equation}
The coefficient is chosen to reproduce $D$. In a forced cell the two uniform states couple only to each other, so the comparison shows the size of the assumed nonlinearity and of level repulsion; it is not independent evidence for the linear law. A short-ranged interlayer hopping couples the two uniform states by 5 meV in the long cell and by nearly 6 meV in the forced cells, where the sites of the two layers lie above one another. The conduction offsets in eV are:

\begin{center}
\begin{tabular}{lccc}
Strain on & Free $\Delta$ & Eq.~(\ref{error}) & Model\\
S & $+0.20$ & $+0.440$ & $+0.426$\\
L & $+0.20$ & $+0.435$ & $+0.450$\\
both & $+0.20$ & $+0.438$ & $+0.438$\\
S & $-0.20$ & $+0.040$ & $+0.029$\\
L & $-0.20$ & $+0.035$ & $+0.051$\\
both & $-0.20$ & $+0.038$ & $+0.039$
\end{tabular}
\end{center}

The differences follow from Eq.~(\ref{model}). For stretched S the terms beyond first order raise the edge by 0.014 eV, which lowers $\Delta_{\rm forced}$ by that amount. For compressed L the second-order term also raises the edge, and so raises $\Delta_{\rm forced}$. With equal sharing the two quadratic terms nearly cancel in the difference. When the forced offset is small, level repulsion also matters: two levels $0.026$ eV apart, coupled by 0.006 eV, separate to $\sqrt{0.026^2+4(0.006)^2}\approx0.029$ eV.

A further test used $D_S=-6$ eV and $D_L=-4$ eV. The linear errors were 0.240, 0.157 and 0.198 eV for strain on S, on L and on both; diagonalization gave 0.226, 0.167 and 0.197 eV. The error now depends on the sharing, as derived.

\section{Cells and corrections that remove the error}

Because $51a_S=50a_L=16.32$ nm, a long cell holds both layers without strain. In the model it returns an offset of 0.2003 eV for a free value of 0.2 eV. For layers with three atoms per primitive cell it contains $3(51^2+50^2)=15303$ atoms.

Rotation gives a smaller cell. A triangular-lattice vector with integer components $(n,m)$ along primitive vectors at $60^\circ$ has length $a\sqrt{n^2+nm+m^2}$. The choice $(4,2)$ for S and $(3,3)$ for L gives $\sqrt{28}\,a_S$ and $\sqrt{27}\,a_L$. If L is fitted to S,
\begin{equation}
e_L=\sqrt{\frac{28}{27}}\,\frac{a_S}{a_L}-1=-0.162\ {\rm percent}.
\end{equation}
The conduction-offset error falls to $2(-6)(-0.00162)=0.019$ eV in a cell of $3(28+27)=165$ atoms; the model gives 0.020 eV. The twist is then $10.9^\circ$, so this cell suits the offset of weakly coupled edges, not a property that depends on the twist itself.

If a forced cell must be kept, each isolated layer can be calculated at its free and its forced lattice constant, both relative to vacuum, and the shifts subtracted. This includes nonlinear strain and changes of valley. It does not undo hybridization or charge transfer caused by a false alignment in the forced bilayer.

\section{Where the estimate fails}

\subsection{A different valley becomes the edge}

Suppose a second conduction valley lies 0.10 eV above the first and has $D=-2$ eV. Under strain the two meet when
\begin{equation}
2(-6)e=0.10+2(-2)e,
\end{equation}
which gives $-8e=0.10$ and $e=-1.25$ percent. Compressing L to $-1.961$ percent passes this point. Its conduction edge rises by $0.10+0.078=0.178$ eV instead of 0.235 eV. An offset of $-0.2$ eV then becomes $-0.022$ eV and keeps its sign, whereas stretching S makes it $+0.04$ eV. (With Eq.~(\ref{model}) in place of the linear law the crossing is at $-1.21$ percent and the two values are $-0.017$ and $+0.026$ eV.) The independence from sharing in Eq.~(\ref{equal}) thus requires that the same valley remain the edge. Both forced values are comparable with the thermal energy at 300 K, 0.026 eV, so neither would confine electrons firmly to one layer.

\subsection{Strain that is real}

A moire bilayer is not strained uniformly, but it can relax locally. Let $\mathbf u=\mathbf u_L-\mathbf u_S$ be the relative displacement and $\mathbf d=\delta\mathbf r+\mathbf u$ the local registry. Take the stacking energy per area as
\begin{equation}
W=2V\sum_{j=1}^{3}\cos(\mathbf G_j\cdot\mathbf d),
\end{equation}
with three reciprocal vectors of L, of length $G$ and $120^\circ$ apart. It ranges from $-3V$ to $6V$. For layers of equal longitudinal stiffness $C$, each takes half of $\mathbf u$, and the compressional energy is $2\cdot\frac12C(\nabla\cdot\mathbf u/2)^2=\frac14C(\nabla\cdot\mathbf u)^2$. For weak $V$ one may set $\mathbf d=\delta\mathbf r$ in the force. The displacement is then curl-free, and the balance reads
\begin{equation}
\frac C2\nabla(\nabla\cdot\mathbf u)=-2V\sum_j\mathbf G_j\sin(\delta\mathbf G_j\cdot\mathbf r).
\end{equation}
Insert $\mathbf u=U\sum_j(\mathbf G_j/G)\sin(\delta\mathbf G_j\cdot\mathbf r)$. The left side becomes $-\frac C2U\delta^2G\sum_j\mathbf G_j\sin(\delta\mathbf G_j\cdot\mathbf r)$, so $U=4V/(C\delta^2G)$ and
\begin{equation}
\nabla\cdot\mathbf u=\frac{4V}{C\delta}\sum_j\cos(\delta\mathbf G_j\cdot\mathbf r).
\end{equation}
At the best stacking the cosine sum is $-3/2$.

For $C=140$ N/m, shear stiffness 50 N/m and a stacking-energy range of 0.05 eV per cell, the linear formula gives $-2.07$ percent there. The full nonlinear balance gives $-1.40$ percent, about a third of the $-4$ percent of a locked bilayer. With equal $D$, the local offset changes by $D\,\nabla\cdot\mathbf u$. For the conduction edge this is $+0.08$ eV at the best stacking and $-0.24$ eV at the worst, with an rms of 0.075 eV. Its average is zero as long as the mean lattice constants are held at their free values, because the divergence of a periodic displacement integrates to zero. This modulation is real. Most of the uniform shift of the forced cell is spurious, though a bilayer free to change its mean lattice constants keeps a part of it, as shown below. These are local edges, not energies of confined states, and they include only the deformation-potential term. Dichalcogenide monolayers are also piezoelectric: in parallel stacking the nonuniform strain adds an electrostatic offset that can reach several hundredths of an eV, which is left out here.

For the locked bilayer the stacking energy is $-3V=-0.181$ eV/nm$^2$ everywhere. The elastic energy of an isotropic layer with shear stiffness $\mu$ is $\frac12(C-2\mu)(\varepsilon_{xx}+\varepsilon_{yy})^2+\mu(\varepsilon_{xx}^2+\varepsilon_{yy}^2+2\varepsilon_{xy}^2)$ per area, which is $2(C-\mu)e^2$ for equal biaxial strain. With $e=\pm\delta/2$ the two layers together cost $(C-\mu)\delta^2=0.225$ eV/nm$^2$.

Relative to the rigid moire, the relaxed bilayer, aligned and with its mean lattice constants held at the free values, has energy $-0.048$ eV/nm$^2$ and the uniformly locked one, with strain shared, $+0.044$ eV/nm$^2$. An unclamped bilayer lowers its energy further, because relaxation gains more at smaller mismatch. A uniform relative strain $\eta$ costs $(C-\mu)\eta^2$ and reduces the mismatch to $\delta-\eta$; the minimum lies at $\eta=0.43$ percent and $-0.055$ eV/nm$^2$, with a period of 20.8 nm. The mean conduction offset then changes by $-2D\eta=+0.05$ eV, about a fifth of the forced 0.24 eV; for $\delta=0.04$ it changes by only 0.008 eV. Since $C>2\mu$, a small twist also lowers the energy: at the free mean lattice constants $0.6^\circ$ gives $-0.056$ eV/nm$^2$ and reduces the rms modulation to 0.044 eV. Which state is realized depends on how the layers are held. Locking is therefore unfavourable for these parameters; a smaller mismatch or stronger registry energy could favour it, and the common cell would then be physical.

\subsection{The real materials}

The parameters are rough values in the regime of semiconducting transition-metal dichalcogenide monolayers, whose gaps change by roughly 0.1 eV per percent of biaxial strain; the example has 0.08 eV. The model's zone-centre bands are not those of a dichalcogenide, and its 5 meV coupling suits only weakly coupled zone-corner edges; the real zone-centre valence states couple between layers by tenths of an eV and can become the valence edge under tension. A sulfide and a selenide of the same metal differ by roughly 4 percent in lattice constant, twice the value used here, so the linear error would double. Two assumptions that can fail in real bilayers are a fixed valley, which costs 0.06 eV here, and unstrained layers, which costs the 0.075 eV rms modulation of the aligned moire and, for an unclamped bilayer, a mean shift of about 0.05 eV. The change of area has a smaller effect on the interface dipole: a 0.05 eV step with a fixed dipole per cell changes by 0.002 eV when the area changes by 4 percent. The dipole can also depend on the stacking, which a $1\times1$ cell fixes; this estimate leaves that out.

\section*{Table of computed values}
\begin{verbatim}
free lattice constants S, L: 0.3200, 0.3264 nm
deformation potentials cond, val: -6.0, -2.0 eV
model free edges of S, cond, val: -4.2, -6.0 eV
strain if S is forced: 2.000 %; if L: -1.961 %
cond edge shift, S stretched: -0.2400 eV; L compressed: +0.2353 eV
val edge shift, S stretched: -0.0800 eV; L compressed: +0.0784 eV
gap shift of stretched S: -0.1600 eV
cond shift / offset: 1.20; val: 0.40
strain giving a 0.2 eV cond shift: 1.67 %
FREE OFFSET +0.20 eV: type II, electron in S, hole in L
 51:50 cell, offsets cond, val: +0.2003, +0.2003 eV
 strain on S: linear +0.4400, +0.2800; model +0.4264, +0.2757 eV
   model alignment: type II, electron in S, hole in L
 strain on L: linear +0.4353, +0.2784; model +0.4499, +0.2835 eV
   model alignment: type II, electron in S, hole in L
 strain on both: linear +0.4376, +0.2792; model +0.4378, +0.2795 eV
   model alignment: type II, electron in S, hole in L
FREE OFFSET -0.20 eV: type II, electron in L, hole in S
 51:50 cell, offsets cond, val: -0.2003, -0.2003 eV
 strain on S: linear +0.0400, -0.1200; model +0.0286, -0.1251 eV
   model alignment: type I, electron in S, hole in S
 strain on L: linear +0.0353, -0.1216; model +0.0512, -0.1173 eV
   model alignment: type I, electron in S, hole in S
 strain on both: linear +0.0376, -0.1208; model +0.0394, -0.1213 eV
   model alignment: type I, electron in S, hole in S
unequal D test, cond D of S, L: -6.0, -4.0 eV
 strain on S: offset error linear +0.2400, model +0.2264 eV
 strain on L: offset error linear +0.1569, model +0.1667 eV
 strain on both: offset error linear +0.1984, model +0.1974 eV
rotated cell S(4, 2), L(3, 3): twist 10.89 deg, 165 atoms
 residual strain on L -0.162 %, cond offset error: linear +0.0194, model +0.0197 eV
unrotated 51:50 cell: 15303 atoms, period 16.32 nm
second valley: 0.10 eV above, D = -2.0 eV, crossing at -1.25 %
 cond edge shift of compressed L with it: +0.1784 eV; offset -0.2 becomes -0.0216 eV
stiffness C, shear: 140, 50 N/m; registry range 0.050 eV/cell
energy, relaxed moire: -0.0480; locked, strain shared: +0.0441 eV/nm^2
div u at best stacking: linear -2.07 %, full -1.40 %; locked -4.00 %
real local cond offset change, best stacking: +0.0841 eV; worst: -0.2434 eV
 rms over the moire cell: 0.0750 eV
second-order cond shift of stretched S (model): +0.0138 eV
level repulsion at 0.2 eV, coupling 0.005 eV: 0.000125 eV per edge
change of a 0.05 eV dipole step by 4 % area: 0.0020 eV
thermal energy at 300 K: 0.0259 eV
\end{verbatim}
